# Second-order hyperfine shift of phosphorus donor lines at fixed microwave frequency: verification in Python

```python
"""
Result under test: for an electron spin 1/2 coupled to a nuclear spin 1/2,
the two allowed resonance fields at fixed microwave frequency are
    B_m = B0 - m*a - a^2/(4*B0) + higher orders,   m = +1/2 or -1/2.
B0 = h*nu/(g*muB): resonance field without hyperfine coupling
a  = A/(g*muB): hyperfine constant A expressed as a field
eta: nuclear Zeeman energy divided by electron Zeeman energy
The reference fields come from diagonalizing the full 4x4 Hamiltonian.
Hamiltonians are divided by h and are in Hz; fields are in tesla.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

h = const.h
muB = const.physical_constants["Bohr magneton"][0]

# Round model parameters
g = 2.00
B0 = 0.350
a = 4.2e-3
nuclear_hz_per_tesla = 17.2e6      # rough value for phosphorus-31

gamma = g * muB / h                # electron Zeeman frequency per tesla
nu = gamma * B0
eta = nuclear_hz_per_tesla / gamma

# Spin operators; product basis: up-up, up-down, down-up, down-down
# (electron first, nucleus second)
sz = np.diag([0.5, -0.5])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
one = np.eye(2)
Sz, Iz = np.kron(sz, one), np.kron(one, sz)
flip_flop = 0.5 * (np.kron(sp, sp.T) + np.kron(sp.T, sp))


def hamiltonian(B, a_field, ratio=0.0, transverse=1.0):
    return gamma * (B * Sz - ratio * B * Iz
                    + a_field * (Sz @ Iz + transverse * flip_flop))


def labelled_levels(H):
    """Energies and states ordered by their dominant product state."""
    energy, vec = np.linalg.eigh(H)
    order = [int(np.argmax(np.abs(vec[k, :]))) for k in range(4)]
    assert len(set(order)) == 4
    return energy[order], vec[:, order]


def resonance(m, a_field, ratio=0.0, transverse=1.0):
    """Field at which the allowed line with nuclear projection m hits nu."""
    upper, lower = (0, 2) if m > 0 else (1, 3)

    def mismatch(B):
        e = labelled_levels(hamiltonian(B, a_field, ratio, transverse))[0]
        return (e[upper] - e[lower]) / nu - 1.0

    return brentq(mismatch, 0.25, 0.45, xtol=1e-15, rtol=1e-15)


def shift(m, a_field, ratio=0.0, transverse=1.0):
    """Resonance field minus its first-order value."""
    return resonance(m, a_field, ratio, transverse) - (B0 - m * a_field)


# Level repulsion at fixed field, nuclear Zeeman term included
H = hamiltonian(B0, a, eta)
moves = labelled_levels(H)[0] - np.diag(H)
push = gamma * a**2 / (4 * B0 * (1 + eta))
assert abs(moves[0]) < 1.0 and abs(moves[3]) < 1.0
assert abs(moves[1] / push - 1) < 1e-4
assert abs(moves[2] / push + 1) < 1e-4

# Admixture of the other product state in the coupled pair
states = labelled_levels(hamiltonian(B0, a))[1]
admixture = states[2, 1]**2
assert abs(admixture / (a / (2 * B0))**2 - 1) < 1e-3

# Exact closed form against diagonalization, for both signs of A
for a_test in (a, -a, 0.020):
    for m in (0.5, -0.5):
        W = B0 - m * a_test
        assert abs(resonance(m, a_test) - (W - a_test**2 / (4 * W))) < 1e-13
        assert shift(m, a_test) < 0

# Second-order law and its remainders
B_low, B_high = resonance(0.5, a), resonance(-0.5, a)
s_low, s_high = shift(0.5, a), shift(-0.5, a)
second_order = -a**2 / (4 * B0)
assert abs(s_low / second_order - 1) < 0.01
assert abs(s_high / second_order - 1) < 0.01


def remainders(a_field):
    s1, s2 = shift(0.5, a_field), shift(-0.5, a_field)
    return s2 - s1, 0.5 * (s1 + s2) + a_field**2 / (4 * B0)


difference_big, mean_big = remainders(0.020)
difference_small, mean_small = remainders(0.010)
assert abs(difference_big / difference_small - 8) < 0.05    # third order
assert abs(mean_big / mean_small - 16) < 0.1                # fourth order

# Separation of the lines
separation = B_high - B_low
assert abs(separation - a - a**3 / (4 * B0**2 - a**2)) < 1e-13

# The flip-flop part alone causes the shift
for m in (0.5, -0.5):
    assert abs(shift(m, a, eta, transverse=0.0)) < 1e-12

# Nuclear Zeeman term: shift reduced by 1/(1+eta)
for m in (0.5, -0.5):
    assert abs(shift(m, a, eta) / shift(m, a) * (1 + eta) - 1) < 1e-6
nuclear_change = shift(0.5, a, eta) - s_low

# Error in g when the midpoint is taken as B0
midpoint = 0.5 * (B_low + B_high)
g_error = h * nu / (muB * midpoint) - g
assert abs(g_error / (g * a**2 / (4 * B0**2)) - 1) < 1e-3

# Sizes of neglected effects, from rough typical values for silicon
linewidth = 0.25e-3                # natural silicon, tesla
density_cm3 = 1e15
temperature = 10.0
binding_eV = 0.045
Nc_300_cm3 = 2.8e19
neighbour_nm = 20.0
density = density_cm3 * 1e6
dipolar = const.mu_0 * muB * density
close_fraction = -np.expm1(-4 * np.pi / 3 * (neighbour_nm * 1e-9)**3 * density)
kT_eV = const.k * temperature / const.e
Nc = Nc_300_cm3 * (temperature / 300)**1.5
K = Nc / 2 * np.exp(-binding_eV / kT_eV) / density_cm3
ionized = 2 * K / (K + np.sqrt(K**2 + 4 * K))   # root of x^2/(1-x) = K
assert abs(ionized**2 / (1 - ionized) / K - 1) < 1e-9
assert dipolar < 0.01 * abs(second_order) and ionized < 1e-6

print("INPUTS")
print(f"g factor = {g:.2f}")
print(f"B0 = {B0*1e3:.1f} mT")
print(f"hyperfine constant as field a = {a*1e3:.2f} mT")
print(f"nuclear Zeeman frequency (rough) = {nuclear_hz_per_tesla/1e6:.1f} MHz/T")
print("DERIVED QUANTITIES")
print(f"microwave frequency = {nu/1e9:.4f} GHz")
print(f"A/h = {gamma*a/1e6:.2f} MHz")
print(f"level push at B0 = {push/1e6:.4f} MHz")
print(f"admixture probability = {admixture:.3e}")
print("RESONANCE FIELDS (diagonalization, no nuclear Zeeman term)")
print(f"first-order low line = {(B0-a/2)*1e3:.4f} mT")
print(f"first-order high line = {(B0+a/2)*1e3:.4f} mT")
print(f"low line, m=+1/2 = {B_low*1e3:.6f} mT")
print(f"high line, m=-1/2 = {B_high*1e3:.6f} mT")
print(f"midpoint = {midpoint*1e3:.6f} mT")
print(f"separation = {separation*1e3:.6f} mT")
print("SHIFTS")
print(f"second-order formula = {second_order*1e3:.4f} mT")
print(f"second-order formula = {second_order*1e6:.3f} microtesla")
print(f"low line, full = {s_low*1e6:.3f} microtesla")
print(f"high line, full = {s_high*1e6:.3f} microtesla")
print(f"difference of shifts = {(s_high-s_low)*1e6:.3f} microtesla")
print(f"g error from midpoint = {g_error:.3e}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"eta = {eta:.3e}")
print(f"nuclear Zeeman change of shift = {nuclear_change*1e6:.4f} microtesla")
print(f"line width, natural silicon = {linewidth*1e3:.2f} mT")
print(f"shift / line width = {abs(second_order)/linewidth:.3f}")
print(f"donor density = {density_cm3:.1e} cm^-3")
print(f"donor dipolar field scale = {dipolar*1e6:.4f} microtesla")
print(f"neighbour distance considered = {neighbour_nm:.0f} nm")
print(f"fraction with a closer neighbour = {close_fraction:.3f}")
print(f"temperature = {temperature:.0f} K")
print(f"donor binding energy = {binding_eV*1e3:.0f} meV")
print(f"conduction-band density of states at 300 K = {Nc_300_cm3:.1e} cm^-3")
print(f"thermally ionized fraction = {ionized:.1e}")
print("success")
```

Output:

```
INPUTS
g factor = 2.00
B0 = 350.0 mT
hyperfine constant as field a = 4.20 mT
nuclear Zeeman frequency (rough) = 17.2 MHz/T
DERIVED QUANTITIES
microwave frequency = 9.7974 GHz
A/h = 117.57 MHz
level push at B0 = 0.3525 MHz
admixture probability = 3.600e-05
RESONANCE FIELDS (diagonalization, no nuclear Zeeman term)
first-order low line = 347.9000 mT
first-order high line = 352.1000 mT
low line, m=+1/2 = 347.887324 mT
high line, m=-1/2 = 352.087475 mT
midpoint = 349.987400 mT
separation = 4.200151 mT
SHIFTS
second-order formula = -0.0126 mT
second-order formula = -12.600 microtesla
low line, full = -12.676 microtesla
high line, full = -12.525 microtesla
difference of shifts = 0.151 microtesla
g error from midpoint = 7.201e-05
NEGLECTED EFFECTS (rough inputs)
eta = 6.145e-04
nuclear Zeeman change of shift = 0.0078 microtesla
line width, natural silicon = 0.25 mT
shift / line width = 0.050
donor density = 1.0e+15 cm^-3
donor dipolar field scale = 0.0117 microtesla
neighbour distance considered = 20 nm
fraction with a closer neighbour = 0.033
temperature = 10 K
donor binding energy = 45 meV
conduction-band density of states at 300 K = 2.8e+19 cm^-3
thermally ionized fraction = 4.2e-11
success
```
